\section*{When constant current stalls the reversal of a perpendicular macrospin}

\section{The torque and the equation of motion}

\textbf{Q:} A constant current pushes a perpendicular free layer from antiparallel (AP) to parallel (P). If it destabilises the AP state, damping near P helps it along. What could stop it halfway?

\textbf{A:} The push can weaken relative to the damping on the way. Let $\mathbf m$ and $\mathbf p$ be the unit moments of the free and fixed layers, $\theta$ the angle between them, and $c=\cos\theta$. In a symmetric tunnel junction with polarisation $P$, $0<P<1$, the torque per current varies as $\sin\theta/(1+P^2c)$. The damping torque also carries a factor $\sin\theta$, so the remaining factors decide the contest. The denominator is smallest at AP, where $c=-1$, and grows as the moment tilts away, so the push divided by $\sin\theta$ falls.

\textbf{Q:} I do not accept that denominator without a derivation.

\textbf{A:} Label spins by the direction of their moment, $\sigma=\pm1$ along $\mathbf p$ in the fixed layer and $\sigma'=\pm1$ along $\mathbf m$ in the free layer. Both layers have state fractions $\rho_\sigma=(1+\sigma P)/2$, so $\sum_\sigma\rho_\sigma=1$ and $\sum_\sigma\sigma\rho_\sigma=P$. The barrier conserves spin, and two spin states whose axes differ by $\theta$ overlap with probability $(1+\sigma\sigma'c)/2$. At voltage $V_j$, with $G$ a constant,
\begin{equation}
I=GV_j\sum_{\sigma\sigma'}\rho_\sigma\rho_{\sigma'}\frac{1+\sigma\sigma'c}{2}
=\frac{GV_j}{2}(1+P^2c).
\end{equation}
Weighting the same sum with $\sigma$ gives the spin flow along $\mathbf p$; weighting it with $\sigma'$ gives the flow along $\mathbf m$. Each electron carries $\hbar/2$, so the spin current $\mathbf Q$ in the barrier satisfies
\begin{equation}
\mathbf Q\cdot\mathbf p=\mathbf Q\cdot\mathbf m
=\frac{\hbar}{2e}\,\frac{GV_j}{2}\,P(1+c).
\end{equation}
Let $\mathbf e$ be the unit vector perpendicular to $\mathbf m$ that leans towards $\mathbf p$, so $\mathbf p=c\,\mathbf m+\sin\theta\,\mathbf e$. Then $\mathbf Q\cdot\mathbf p=c\,\mathbf Q\cdot\mathbf m+\sin\theta\,\mathbf Q\cdot\mathbf e$, and
\begin{equation}
\mathbf Q\cdot\mathbf e=\frac{\hbar}{2e}\frac{GV_j}{2}\frac{P(1+c)(1-c)}{\sin\theta}
=\frac{\hbar}{2e}\frac{GV_j}{2}P\sin\theta .
\end{equation}
The free layer absorbs this transverse part. Dividing by $I$,
\begin{equation}
\frac{\text{torque}}{I}=\frac{\hbar}{2e}\,\frac{P\sin\theta}{1+P^2c}.
\end{equation}
Here $I>0$ means that electrons flow from the fixed to the free layer, which favours P. The torque per \emph{volt} has no denominator; that will matter later.

\textbf{Q:} Now the dynamics, with signs.

\textbf{A:} Put $\mathbf p=\hat{\mathbf z}$. The free layer is one macrospin of magnetisation $M_s$, volume $V$ and energy $K_1V\sin^2\theta$. Its effective field is $B_kc\,\hat{\mathbf z}$ with $B_k=2K_1/M_s$, where $K_1$ includes the demagnetising energy. With $\gamma>0$ and damping $\alpha$,
\begin{equation}
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}
-\gamma a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}).
\end{equation}
The last term moves $\mathbf m$ towards $\hat{\mathbf z}$ at the rate $\gamma a\sin\theta$. Multiplied by the angular momentum $M_sV/\gamma$, this must equal the torque above, so
\begin{equation}
a=\frac{\hbar PI}{2eM_sV(1+P^2c)}=\frac{\alpha B_k\,i}{1+P^2c},\qquad
i=\frac{I}{I_0},\quad I_0=\frac{2e\alpha M_sVB_k}{\hbar P}.
\end{equation}
In spherical coordinates $\dot{\mathbf m}=\dot\theta\,\mathbf e_\theta+\sin\theta\,\dot\varphi\,\mathbf e_\varphi$. Also $\mathbf m\times\hat{\mathbf z}=-\sin\theta\,\mathbf e_\varphi$ and $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=\sin\theta\,\mathbf e_\theta$. The two components are
\begin{align}
\dot\theta&=-\alpha\sin\theta\,\dot\varphi-\gamma a\sin\theta,\\
\sin\theta\,\dot\varphi&=\gamma B_kc\sin\theta+\alpha\dot\theta .
\end{align}
Inserting the second in the first and collecting $\dot\theta$ gives
\begin{equation}
(1+\alpha^2)\dot\theta=-\gamma\sin\theta\,(\alpha B_kc+a).
\end{equation}
Near AP, $c<0$: damping pulls back to AP while $a$ pushes towards P.

\section{Where the motion stops}

\textbf{Q:} So you compare two terms. At what current does the push win?

\textbf{A:} Use $u=-c$, which is $1$ at AP and $-1$ at P. Since $\dot u=\sin\theta\,\dot\theta$, and with $\Gamma=\gamma\alpha B_k/(1+\alpha^2)$,
\begin{equation}
\dot u=-\Gamma(1-u^2)\left[\frac{i}{1-P^2u}-u\right]
=\Gamma(1-u^2)\frac{g(u)-i}{1-P^2u},\quad g(u)=u(1-P^2u).
\label{eq:u}
\end{equation}
The moment moves towards P where $i>g(u)$ and back towards AP where $i<g(u)$. Thus $g(u)$ is the reduced current needed to pass the angle $u$. For a small deviation $\epsilon=1-u$,
\begin{equation}
\dot\epsilon\simeq2\Gamma\,\frac{i-(1-P^2)}{1-P^2}\,\epsilon ,
\end{equation}
so AP becomes unstable for $i>1-P^2$.

\textbf{Q:} Then above $1-P^2$ it leaves, and the needed current should fall as it tilts.

\textbf{A:} That depends on $g'(u)=1-2P^2u$. If $P^2\le1/2$, this is positive for $0\le u<1$. Then $g$ falls from its value at AP as $u$ decreases, and it is negative for $u<0$. A current above onset therefore exceeds $g$ along the whole path, and the reversal completes.

If $P^2>1/2$, then $g'(1)<0$. The needed current first \emph{rises} as the moment leaves AP, up to a maximum at $u=1/(2P^2)<1$:
\begin{equation}
g_{\max}=\frac1{2P^2}\left(1-\frac12\right)=\frac1{4P^2},\qquad
\frac1{4P^2}-(1-P^2)=\frac{(1-2P^2)^2}{4P^2}>0 .
\end{equation}
There is thus a current window
\begin{equation}
1-P^2<i<\frac1{4P^2}
\label{eq:window}
\end{equation}
in which AP is unstable and yet the path to P is blocked. The moment stops where $g(u)=i$, that is $P^2u^2-u+i=0$, with roots
\begin{equation}
u_\pm=\frac{1\pm\sqrt{1-4P^2i}}{2P^2}.
\end{equation}
Coming from AP it meets $u_+$ first.

\textbf{Q:} A zero of $\dot u$ may be unstable. Why should it settle there?

\textbf{A:} Between $u_+$ and AP, $g<i$ and $u$ decreases; between $u_-$ and $u_+$, $g>i$ and $u$ increases. Both flows lead to $u_+$. Differentiating Eq.~\eqref{eq:u} at $u_+$, where the factor $g-i$ vanishes and $g'(u_+)=-\sqrt{1-4P^2i}$, gives the decay rate of a small deviation:
\begin{equation}
\lambda=\Gamma\,\frac{(1-u_+^2)\sqrt{1-4P^2i}}{1-P^2u_+}>0 .
\label{eq:rate}
\end{equation}
At $u_-$ the slope has the other sign, so that cone is unstable.

Whether the motion stalls also depends on where it starts. Inside the window a start between AP and $u_-$ stalls, while a start tilted beyond $u_-$ reverses. At $i=1/(4P^2)$ the cones merge, and a small tilt still creeps up to the merged cone without crossing it. Reversal from a small tilt needs a larger current.

\textbf{Q:} So far only the polar angle has stopped. Does the moment stand still?

\textbf{A:} Set $\dot\theta=0$ in the azimuthal equation. Then $\dot\varphi=\gamma B_kc=-\gamma B_ku_+$, which is not zero, so the moment precesses. The moment circles the axis at a fixed angle, with the current torque balancing the damping torque.

\textbf{Q:} Is there a reason for one half that does not need the parabola?

\textbf{A:} Compare relative slopes at AP. Under a small decrease $\epsilon$ of $u$, the damping term $u$ falls by the fraction $\epsilon$. The torque factor $1/(1-P^2u)$ falls by the fraction $\epsilon P^2/(1-P^2)$. The push weakens faster than the damping if $P^2/(1-P^2)>1$, which is $P^2>1/2$. Just above onset, $g(1-\epsilon)\simeq1-P^2+(2P^2-1)\epsilon$ gives a stall at
\begin{equation}
1-u_+\simeq\frac{i-(1-P^2)}{2P^2-1},
\end{equation}
so the cone opens continuously from AP.

The limits agree with this picture. As $P\to0$ at fixed $i$, $g\to u$ and no window exists. As $P\to1$, the onset tends to zero while the full-reversal value tends to $1/4$, so their ratio diverges. Near $P^2=1/2$ the width of the window vanishes as $(1-2P^2)^2$.

\textbf{Q:} Does the reverse switching, P to AP, stall too?

\textbf{A:} Not in this model. Reverse the current, $i=-j$ with $j>0$, and keep the same torque law. Equation~\eqref{eq:u} becomes
\begin{equation}
\dot c=-\Gamma(1-c^2)\frac{j-c(1+P^2c)}{1+P^2c}.
\end{equation}
The needed current $c(1+P^2c)$ has slope $1+2P^2c>0$ for $c\ge0$ and is negative for $-1<c<0$. Its largest value, $1+P^2$, is met at the start. A current that destabilises P completes the reversal.

\section{A junction in numbers}

\textbf{Q:} How wide is this window in a device?

\textbf{A:} Take rough, round values in the regime of a perpendicular CoFeB/MgO junction: diameter 30 nm, thickness 1.5 nm, $M_s=1100$ kA/m, $B_k=0.40$ T, $\alpha=0.01$ and $P^2=0.60$. The volume is $1.06\times10^{-24}$ m$^3$, so $M_sVB_k=4.67\times10^{-19}$ J and
\begin{equation}
I_0=\frac{2(1.602\times10^{-19}\,\mathrm C)(0.01)(4.67\times10^{-19}\,\mathrm J)}
{(1.055\times10^{-34}\,\mathrm{J\,s})(0.7746)}=18.3\ \mu\mathrm A .
\end{equation}
The onset is $0.4000\,I_0=7.32\ \mu$A, or about 1.04 MA/cm$^2$. Full reversal needs more than $0.4167\,I_0=7.63\ \mu$A. The window is 4.2\,\% of the onset current.

At mid-window, $i=0.4083$, the square root is $\sqrt{0.0200}=0.1414$. Hence $u_+=1.1414/1.2=0.951$ and $u_-=0.8586/1.2=0.716$. The moment stalls $18^\circ$ from AP, and a start tilted beyond $44^\circ$ would reverse. The precession frequency $\gamma B_ku_+/2\pi$ is 10.7 GHz.

\textbf{Q:} Has the full vector equation been followed, or only your reduced one?

\textbf{A:} It was integrated from a $10^\circ$ tilt, with $\alpha=0.1$ to shorten the run; the stall angle at given $i$ does not depend on $\alpha$. For $P^2=0.6$ the moment returned to AP at $i=0.39$ and reversed at $i=0.43$. At $i=0.4083$ it settled at $m_z=-0.9512$ with $\dot\varphi/(\gamma B_k)=-0.9512$, as predicted. For $P^2=0.4$, where the onset is 0.60, it reversed at $i=0.61$.

\textbf{Q:} Would one see this electrically?

\textbf{A:} The resistance follows from the conductance law, $R=R_{90}/(1+P^2c)$, with $R_{90}$ its value at $90^\circ$. With a resistance-area product of 5 $\Omega\,\mu$m$^2$ in the P state, $R_{90}=11.3$ k$\Omega$. The stall sits at 26.4 k$\Omega$, slightly below the AP value of 28.3 k$\Omega$. Without noise it would look like an incomplete switching event.

It is also slow to form. Here $1/\Gamma$ is about 1.42 ns, and the factor in Eq.~\eqref{eq:rate} is $0.0952\times0.1414/0.429=0.0314$, so small deviations from the stall angle decay with a time constant of 45 ns. The approach from near AP takes longer: without noise, a start at $10^\circ$ needs about 90 ns to reach nine tenths of the stall angle. A 10 ns pulse would not show the settled state.

The same law gives the magnetoresistance,
\begin{equation}
\mathrm{TMR}=\frac{R_{AP}-R_P}{R_P}=\frac{1+P^2}{1-P^2}-1=\frac{2P^2}{1-P^2}.
\end{equation}
The condition $P^2>1/2$ therefore means a TMR above 200\,\% in this model; the example has 300\,\%.

\section{What can remove the stall}

\textbf{Q:} Memory cells are driven through a transistor, not by an ideal current source.

\textbf{A:} Represent the source by a fixed voltage $V_s$ behind a resistance $R_s$. Then $V_s=I[R_s+R_{90}/(1-P^2u)]$, and the factor that drives the torque is
\begin{equation}
\frac{I}{1-P^2u}=\frac{V_s}{R_s(1-P^2u)+R_{90}}
=\frac{V_s}{R_s+R_{90}}\,\frac1{1-\Lambda u},\qquad
\Lambda=\frac{P^2R_s}{R_s+R_{90}} .
\end{equation}
The motion is the previous one with $P^2$ replaced by $\Lambda$. A stall needs $\Lambda>1/2$, that is $2P^2R_s>R_s+R_{90}$, or
\begin{equation}
R_s>\frac{R_{90}}{2P^2-1}\qquad(P^2>1/2).
\end{equation}
In the example this is $11.3/0.2$ k$\Omega$, about 57 k$\Omega$ and twice the AP resistance. At constant voltage $R_s=0$ and $\Lambda=0$, so the stall is absent: as the conductance rises, the extra current makes up for the smaller factor $1/(1-P^2u)$.

\textbf{Q:} Then room temperature. The barrier between the two cones must be small.

\textbf{A:} It is. Because the problem is axially symmetric, the polar motion descends an effective potential even with current flowing. Write $\dot c=\Gamma(1-c^2)[c+i/(1+P^2c)]$ and choose $W$ so that the bracket is $-W'(c)/(2K_1V)$:
\begin{equation}
W(c)=-2K_1V\left[\frac{c^2}{2}+\frac{i}{P^2}\ln(1+P^2c)\right].
\end{equation}
Let $w=W/k_BT$ and $\Delta=K_1V/k_BT$. Isotropic thermal noise adds diffusion on the sphere, and the density in $c$ obeys
\begin{equation}
\partial_t\rho=\partial_c\left[D(1-c^2)(\partial_c\rho+w'\rho)\right],\qquad D=\frac{\Gamma}{2\Delta}.
\end{equation}
This $D$ reproduces the drift, since $-D(1-c^2)w'=\dot c$, and gives the Boltzmann distribution at $i=0$.

The mean time $\tau(c)$ to reach $90^\circ$ satisfies the adjoint equation with source $-1$, because waiting $dt$ shortens the remaining mean time by $dt$:
\begin{equation}
e^{w}\frac{d}{dc}\left[D(1-c^2)e^{-w}\frac{d\tau}{dc}\right]=-1 .
\end{equation}
The bracket vanishes at $c=-1$, and $\tau(0)=0$. Two integrations give
\begin{equation}
\tau(-1)=\int_{-1}^{0}\frac{dy\,e^{w(y)}}{D(1-y^2)}\int_{-1}^{y}dz\,e^{-w(z)} .
\end{equation}
A stochastic simulation of the vector equation, with 2000 copies at $P^2=0.75$, $i=0.28$, $\Delta=20$ and $\alpha=0.2$, gave a mean time of $231.7/(\gamma B_k)$. The integral gives 231.3 in the same unit. The sampling error is about 2\,\%, so the closer agreement is partly chance.

For the junction at 300 K, $\Delta=56$. The mid-window barrier $W(-u_-)-W(-u_+)$ is nevertheless only $0.30\,k_BT$. The mean time from AP to $90^\circ$ is 54 ns, comparable with the 45 ns time constant for settling. There is no lasting plateau: noise carries the moment across while the stall is still forming.

\textbf{Q:} So the effect is a zero-temperature curiosity?

\textbf{A:} For $P^2=0.6$ at this size it needs cold. At 4.2 K, with all other parameters held at the same values, the barrier is $21\,k_BT$ and the mean escape time, counting thermal noise alone, about 100 s. Shot noise of the tunnelling electrons is left out here. A rough estimate, with each electron kicking the moment by a transverse $\hbar/2$, adds a few per cent to $D$ and shortens the time by a factor of about 1.5 to 3. The free layer itself must be that cold: self-heating by 1.5 K, the rough value estimated below, would cut the time to about 0.4 s.

A larger $P^2$ also helps. At an extremum of $W$ the derivative in $c$ vanishes, so the barrier changes with current as
\begin{equation}
\frac{d(\text{barrier})}{di}=-\frac{2K_1V}{P^2}\ln\frac{1-P^2u_-}{1-P^2u_+}<0 .
\end{equation}
It is largest at the onset edge of the window. There, at 300 K and the same $\Delta$, it is 0.84, 5.1 and 13.8 $k_BT$ for $P^2=0.6$, 0.7 and 0.8. At this edge, however, the stalled cone has closed onto AP. For a tilted stall at mid-window the barriers are only 0.30, 1.8 and 4.7 $k_BT$. The largest of these $P^2$ values corresponds to a TMR of 800\,\%.

\textbf{Q:} Is the threshold of one half itself robust?

\textbf{A:} It shifts. Add an energy $K_2V\sin^4\theta$ and an axial field $hB_k$ that favours P. The field along the axis becomes $B_k\{c[1+\kappa(1-c^2)]+h\}$ with $\kappa=2K_2/K_1$, and the needed current is
\begin{equation}
g(u)=\{u[1+\kappa(1-u^2)]-h\}(1-P^2u).
\end{equation}
Its slope at AP is $g'(1)=(1-2\kappa)(1-P^2)-P^2(1-h)$. For small $\kappa$ and $h$, a stall opens at onset if this is negative:
\begin{equation}
P^2>\frac{1-2\kappa}{2-2\kappa-h}.
\end{equation}
With $\kappa=0.1$ alone the threshold drops to 0.444; with $h=0.05$ alone it rises to 0.513. A field-like torque, that is an extra effective field $\beta a$ along $\mathbf p$ with constant $\beta$, changes $a$ to $a(1+\alpha\beta)$ in the polar equation. It rescales the currents and leaves the threshold in $P^2$ unchanged.

\textbf{Q:} How far is all this from a real CoFeB/MgO cell?

\textbf{A:} The size, anisotropy and damping are ordinary rough values, but the TMR of 300\,\% is an optimistic choice; a cell with 100 to 200\,\% has $P^2$ between 0.33 and 0.50, at or below the threshold. TMR also falls with bias. At onset the AP junction carries 0.21 V; if the TMR is assumed to fall as $1/[1+(V_j/0.5\,\mathrm V)^2]$, it is 256\,\% there, which implies $P^2=0.56$. Used as a constant, that value narrows the window from 4.2\,\% to about 1.5\,\%. Even that is too generous. At fixed current the voltage falls as the moment tilts, so the polarisation recovers and supports the push. With this included, the same rough bias law leaves practically no window. A TMR somewhat above 200\,\% at the operating voltage is therefore not enough. A weaker fall with bias would help, and so would a higher starting value: with 400\,\% at low voltage and the same bias law, the window is again about 4\,\% of the onset current.

The single-macrospin assumption is also strained. For an exchange stiffness of 15 pJ/m the domain-wall width is 26 nm against a diameter of 30 nm, and the first non-uniform mode costs an exchange field of 0.41 T, close to $B_k$. Reversal through a non-uniform state is therefore not excluded. Heating is minor at room temperature, though not at 4.2 K: it is about 1.5 K for an assumed thermal resistance of $10^6$ K/W. The onset voltage gives a field of 2.1 MV/cm in 1 nm of MgO, well below typical breakdown fields of such barriers.

For such a cell at 300 K, three things speak against a lasting stall: thermal noise, the fall of TMR with bias, and a $P^2$ that may lie near or below one half. The source matters too: a transistor in its linear range may have a resistance below the limit found above, while one in saturation acts more like a current source. A search for a stall would favour low temperature with little self-heating, a TMR that stays high under bias, a stiff current source, and pulses much longer than the settling time. The numerical output below lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
diameter 30 nm, thickness 1.5 nm
Ms 1100 kA/m, Bk 0.40 T, alpha 0.01
P^2 0.60, P 0.7746, TMR 300 %
RA (parallel) 5.0 ohm um2, T 300 K
K1 220 kJ/m3, K1 V/kT at 300 K 56.3
current scale I0 18.30 uA
reduced onset 0.4000, full 0.4167, mid 0.4083
onset current 7.320 uA
full-reversal current 7.625 uA
mid-window current 7.473 uA
full/onset ratio 1.0417
onset current density 1.036 MA/cm2
stall u_plus 0.9512, unstable u_minus 0.7155
stall tilt from AP 17.98 deg
unstable tilt from AP 44.32 deg
vector simulation (alpha 0.1): stall mz -0.9512
vector simulation: phase rate/(gamma Bk) -0.9512
stall frequency 10.66 GHz
settling time constant at stall 45.3 ns
R_P 7.07, R_90 11.32 kohm
R_AP 28.29, R_stall 26.36 kohm
series resistance needed for stall > 56.6 kohm
THERMAL ESCAPE
test case: simulated 231.7, integral 231.3 (reduced)
mid-window barrier at 300 K 0.296 kT
mean time AP to 90 deg at 300 K 53.5 ns
mid-window barrier at 4.2 K 21.2 kT
mean time AP to 90 deg at 4.2 K 1e+02 s
P^2 0.6: TMR 300 %, full/onset 1.042, onset barrier 300 K 0.84 kT
P^2 0.7: TMR 467 %, full/onset 1.190, onset barrier 300 K 5.07 kT
P^2 0.8: TMR 800 %, full/onset 1.563, onset barrier 300 K 13.76 kT
OTHER NEGLECTED EFFECTS (rough inputs)
AP voltage at onset 0.207 V
TMR at that bias, half-value 0.5 V: 256 %
P^2 implied by that TMR 0.561
field in 1 nm MgO 2.07 MV/cm
heating at 1e+06 K/W: 1.52 K
critical P^2, kappa 0.1: 0.444
critical P^2, axial field 0.05 Bk: 0.513
exchange stiffness used 15 pJ/m
domain-wall width 25.9 nm
exchange field of first non-uniform mode 0.41 T
\end{verbatim}
